# Kinetic balance and the projector in the non-relativistic limit of the Dirac matrix

## 1. A hydrogen level at −676 eV

Take a hydrogen atom with a fixed point nucleus and solve the Dirac equation as a matrix problem. Expand the large component in ten s-type Gaussians with exponents $0.2\times 2.5^{k}$ Å$^{-2}$, $k=0,\dots,9$, and the small component in ten p-type Gaussians with the same exponents. The lowest electronic root is $-13.6057$ eV, measured from the rest energy, against the exact Dirac value $-13.6059$ eV. Now delete the two tightest p functions from the small basis and change nothing else. The lowest electronic root drops to $-676.2941$ eV.

In a Schrödinger calculation, deleting basis functions never lowers a level, counted from the bottom. Here the lowest root becomes about fifty times deeper. It belongs to a spurious state, while the 1s state survives as the third electronic root, close to its former energy. Relativity is not the cause, for if the speed of light is multiplied by ten the root stays at $-676.2985$ eV. The fault therefore sits in the non-relativistic limit of the matrix equation. The numerical results in these notes come from the program printed after the text, together with its output, or follow from that output by simple arithmetic.

## 2. The Dirac equation as a matrix problem

The algebra is in atomic units, $\hbar=m=e=4\pi\epsilon_0=1$, where $c=137.035999$. One electron moves in a local scalar potential $V$ with no vector potential. The zero of energy is put at $+c^2$. With the large and small two-spinors $\psi^L$, $\psi^S$ and $\mathbf p=-i\nabla$,

$$V\psi^L+c\,\boldsymbol\sigma\cdot\mathbf p\,\psi^S=E\psi^L,\qquad c\,\boldsymbol\sigma\cdot\mathbf p\,\psi^L+(V-2c^2)\psi^S=E\psi^S. \tag{1}$$

Choose $N_L$ two-spinor functions $\chi^L_\mu$ and $N_S$ two-spinor functions $\chi^S_\nu$. Each set is linearly independent, every function has square-integrable first derivatives, and all matrix elements of $V$ are finite. Their spans are called $\mathcal L$ and $\mathcal S$. Insert $\psi^L=\sum_\mu\chi^L_\mu\tilde a_\mu$ and $\psi^S=\sum_\nu\chi^S_\nu\tilde b_\nu$, project the first equation on each $\chi^L$ and the second on each $\chi^S$:

$$\tilde V_L\tilde a+c\,\Pi^\dagger\tilde b=E\,S_L\tilde a,\qquad c\,\Pi\,\tilde a+(\tilde V_S-2c^2S_S)\tilde b=E\,S_S\tilde b, \tag{2}$$

where $S_L,S_S$ are the overlap matrices, $\tilde V_L,\tilde V_S$ the potential matrices, and $\Pi_{\nu\mu}=\langle\chi^S_\nu|\boldsymbol\sigma\cdot\mathbf p|\chi^L_\mu\rangle$. The block in the first equation is $\Pi^\dagger$ because $\boldsymbol\sigma\cdot\mathbf p$ is Hermitian on such functions.

The overlap matrices are positive definite, so $S^{-1/2}$ exists. Put $\tilde a=S_L^{-1/2}a$, $\tilde b=S_S^{-1/2}b$, and multiply the two equations from the left by $S_L^{-1/2}$ and $S_S^{-1/2}$. The result is an ordinary eigenvalue problem for

$$H=\begin{pmatrix}V_L & cW^\dagger\\ cW & V_S-2c^2\end{pmatrix},\qquad W=S_S^{-1/2}\,\Pi\,S_L^{-1/2}, \tag{3}$$

with $V_L=S_L^{-1/2}\tilde V_LS_L^{-1/2}$ and $V_S=S_S^{-1/2}\tilde V_SS_S^{-1/2}$. The matrix $W$ has $N_S$ rows and $N_L$ columns. The limit $c\to\infty$ is taken at fixed basis, so $V_L$, $V_S$, $W$ are fixed finite matrices. Part 13 shows that this limit is not uniform when the basis is tightened at fixed $c$.

The object to be compared with is the Schrödinger kinetic matrix. The Pauli matrices obey $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$, so

$$(\boldsymbol\sigma\cdot\mathbf p)^2=\sum_i p_i^2+i\sum_{ijk}\epsilon_{ijk}\sigma_k\,p_ip_j=p^2,$$

because $p_ip_j$ is symmetric in $i,j$ and $\epsilon_{ijk}$ is antisymmetric. Moving one factor to the left gives

$$\tilde T_{\mu\mu'}=\langle\chi^L_\mu|\tfrac12p^2|\chi^L_{\mu'}\rangle=\tfrac12\langle g_\mu|g_{\mu'}\rangle,\qquad g_\mu=\boldsymbol\sigma\cdot\mathbf p\,\chi^L_\mu. \tag{4}$$

In the orthonormal basis $T=S_L^{-1/2}\tilde TS_L^{-1/2}$.

## 3. Eigenvalue tools

Let $A$ be a Hermitian $N\times N$ matrix with eigenvalues $\lambda_1\le\dots\le\lambda_N$ and orthonormal eigenvectors $u_j$, and let $R_A(x)=x^\dagger Ax/x^\dagger x$. The notation $A\le B$ means $x^\dagger Ax\le x^\dagger Bx$ for all $x$, and $\|A\|$ is the spectral norm.

The Courant–Fischer theorem states

$$\lambda_k(A)=\min_{\dim X=k}\ \max_{x\in X}R_A(x). \tag{5}$$

To prove it, expand $x=\sum x_ju_j$, so that $R_A=\sum\lambda_j|x_j|^2/\sum|x_j|^2$ is a weighted mean of eigenvalues. On the span of $u_1,\dots,u_k$ the largest value of the mean is $\lambda_k$, so the minimum in (5) is at most $\lambda_k$. Any $X$ of dimension $k$ shares a non-zero vector with the span of $u_k,\dots,u_N$, since the dimensions add up to $k+(N-k+1)>N$. On that vector $R_A\ge\lambda_k$, so the maximum over any $X$ is at least $\lambda_k$.

Three consequences are used. First, $A\le B$ implies $\lambda_k(A)\le\lambda_k(B)$, because the maximum in (5) is ordered for every $X$. Second, $B-\|A-B\|\le A\le B+\|A-B\|$, so $|\lambda_k(A)-\lambda_k(B)|\le\|A-B\|$, which is Weyl's inequality. Third, restricting the choice of $X$ to subspaces of a fixed subspace $Y$ can only raise the minimum, so the $k$-th eigenvalue of $A$ restricted to $Y$ is at least $\lambda_k(A)$. The same argument with the full Hilbert space in place of the matrix space makes each Schrödinger matrix eigenvalue an upper bound to the exact bound level of the same number and symmetry.

One more tool is Sylvester's law of inertia. By (5), $\lambda_k(A)<0$ exactly when some $k$-dimensional subspace has $x^\dagger Ax<0$ for all its non-zero vectors. The number of negative eigenvalues is thus the largest dimension of such a subspace. If $A=U^\dagger BU$ with $U$ invertible, then $x^\dagger Ax=(Ux)^\dagger B(Ux)$ and $U$ maps subspaces to subspaces of the same dimension, so $A$ and $B$ have the same number of negative eigenvalues.

## 4. Eliminating the small component

Define

$$M(E)=2c^2+E-V_S,\qquad F(E)=V_L+c^2W^\dagger M(E)^{-1}W. \tag{6}$$

Let $v_S^+$ be the largest eigenvalue of $V_S$ and $v_L^-$ the smallest eigenvalue of $V_L$. For $E>E_*=v_S^+-2c^2$ the matrix $M$ is positive definite. The lower row of $H(a,b)=E(a,b)$ reads $cWa-Mb=0$, so $b=cM^{-1}Wa$, and the upper row becomes $F(E)a=Ea$.

To count roots, write $H-E$ as a congruence:

$$H-E=U^\dagger\begin{pmatrix}F-E&0\\0&-M\end{pmatrix}U,\qquad U=\begin{pmatrix}1&0\\-cM^{-1}W&1\end{pmatrix}. \tag{7}$$

The check is direct. The diagonal matrix times $U$ has rows $(F-E,\ 0)$ and $(cW,\ -M)$. The matrix $U^\dagger$ leaves the lower row unchanged and adds $-cW^\dagger M^{-1}$ times the lower row to the upper one, which becomes $(F-E-c^2W^\dagger M^{-1}W,\ cW^\dagger)=(V_L-E,\ cW^\dagger)$. These are the rows of $H-E$. Since $U$ is triangular with unit diagonal it is invertible, and $-M$ has $N_S$ negative eigenvalues. The law of inertia gives, for $E>E_*$,

$$\#\{\text{eigenvalues of }H\text{ below }E\}=N_S+\#\{k:\ f_k(E)<0\},\qquad f_k(E)=\lambda_k(F(E))-E. \tag{8}$$

Differentiating $MM^{-1}=1$ with $dM/dE=1$ gives $dM^{-1}/dE=-M^{-2}$, so $dF/dE=-c^2W^\dagger M^{-2}W\le0$. Each $\lambda_k(F(E))$ is therefore non-increasing, and continuous by Weyl's inequality. Each $f_k$ is strictly decreasing and tends to $-\infty$ as $E\to\infty$. It has exactly one root if it is positive somewhere above $E_*$. Because $M>0$, we have $F\ge V_L$, so $f_k(E)\ge v_L^--E>0$ for $E<v_L^-$. Such $E$ exist above $E_*$ when

$$2c^2>v_S^+-v_L^-. \tag{9}$$

This gap condition holds for large enough $c$ in any fixed basis. Under it each $f_k$, $k=1,\dots,N_L$, has one root $E_k(c)$, and $E_k(c)\ge v_L^-$. The functions are ordered, $f_1\le f_2\le\cdots$, so by (8) the eigenvalue number $N_S+k$ of $H$ lies below $E$ exactly when $f_k(E)<0$, that is when $E>E_k(c)$. Hence $E_k(c)$ is eigenvalue number $N_S+k$ of $H$. Just above $E_*$ all $f_k$ are positive, so the other $N_S$ eigenvalues lie at or below $v_S^+-2c^2$ and run off to $-\infty$ with $c$. The upper $N_L$ roots are the electronic ones.

## 5. The limit and its error bound

Subtract the limiting value of $c^2M^{-1}$. Since $2c^2-M=V_S-E$,

$$c^2M^{-1}-\tfrac12=\tfrac12(2c^2-M)M^{-1}=\tfrac12(V_S-E)M^{-1}. \tag{10}$$

Define

$$T_{\rm eff}=\tfrac12W^\dagger W,\qquad H_{\rm eff}=T_{\rm eff}+V_L, \tag{11}$$

with eigenvalues $E_k^{\rm eff}$. Then, exactly,

$$F(E)-H_{\rm eff}=\tfrac12W^\dagger(V_S-E)M^{-1}W. \tag{12}$$

Let $\delta=\|V_S-E\|$ and suppose $\delta<2c^2$. The eigenvalues of $M=2c^2-(V_S-E)$ are at least $2c^2-\delta$, so $\|M^{-1}\|\le1/(2c^2-\delta)$. Evaluate (12) at $E=E_k(c)$, where $\lambda_k(F)=E_k(c)$, and apply Weyl's inequality:

$$\left|E_k(c)-E_k^{\rm eff}\right|\le\tfrac12\|W\|^2\frac{\delta_k}{2c^2-\delta_k},\qquad\delta_k=\|V_S-E_k(c)\|. \tag{13}$$

The right side vanishes as $c\to\infty$ provided $\delta_k$ stays bounded, which needs $E_k(c)$ bounded on both sides. From below, $E_k(c)\ge v_L^-$. From above, for $E\ge v_L^-$ we have $M\ge2c^2-(v_S^+-v_L^-)$, which is at least $c^2$ once $c^2\ge v_S^+-v_L^-$. Then $c^2M^{-1}\le1$, $F\le V_L+W^\dagger W$, and $E_k(c)\le\|V_L\|+\|W\|^2$. So $\delta_k\le\|V_S\|+\|V_L\|+\|W\|^2$, independent of $c$, and

$$\lim_{c\to\infty}E_k(c)=E_k^{\rm eff},\qquad k=1,\dots,N_L. \tag{14}$$

The program diagonalises the full $H$ for four pairs of hydrogen bases at $c$, $3c$ and $30c$, and asserts that exactly $N_S$ eigenvalues lie below $-c^2$ and that (13) holds for every upper root.

## 6. The leading correction

From $M=2c^2-(V_S-E)$ follows $M^{-1}=1/(2c^2)+O(c^{-4})$, and (12) becomes $F(E)=H_{\rm eff}+W^\dagger(V_S-E)W/(4c^2)+O(c^{-4})$. For a non-degenerate level with normalised eigenvector $a$ of $H_{\rm eff}$, first-order perturbation theory gives the expectation value of the second term. By (13), $E_k(c)$ differs from $E_k^{\rm eff}$ by $O(c^{-2})$, so replacing one by the other inside that term costs $O(c^{-4})$:

$$E_k(c)=E_k^{\rm eff}+\frac{1}{4c^2}\,a^\dagger W^\dagger\left(V_S-E_k^{\rm eff}\right)Wa+O(c^{-4}). \tag{15}$$

With $\|Wa\|^2=2\langle T_{\rm eff}\rangle$ the shift equals $\langle T_{\rm eff}\rangle(\bar V_S-E_k^{\rm eff})/(2c^2)$, where $\bar V_S$ is the mean potential in the normalised small component $Wa/\|Wa\|$. The shift is small compared with $\langle T_{\rm eff}\rangle$ whenever $|\bar V_S-E^{\rm eff}_k|\ll2c^2$, and it then cannot repair an error in $E_k^{\rm eff}$ that is of the size of $\langle T_{\rm eff}\rangle$ or larger. The program tests the coefficient for the lowest level of all four basis pairs: it forms $g(c)=c^2[E_1(c)-E_1^{\rm eff}]=k_1+k_2/c^2+\cdots$ from full diagonalisation, removes $k_2$ through $[4g(2c)-g(c)]/3$, and compares with (15).

## 7. The projector between the two factors

Return to the original bases. From (3) and (11),

$$\tilde T_{\rm eff}=S_L^{1/2}T_{\rm eff}S_L^{1/2}=\tfrac12\Pi^\dagger S_S^{-1}\Pi,$$

and writing out the matrix product,

$$(\tilde T_{\rm eff})_{\mu\mu'}=\tfrac12\sum_{\nu\nu'}\langle g_\mu|\chi^S_\nu\rangle(S_S^{-1})_{\nu\nu'}\langle\chi^S_{\nu'}|g_{\mu'}\rangle=\tfrac12\langle\chi^L_\mu|\,\boldsymbol\sigma\cdot\mathbf p\;P_S\;\boldsymbol\sigma\cdot\mathbf p\,|\chi^L_{\mu'}\rangle, \tag{16}$$

with $P_S=\sum_{\nu\nu'}|\chi^S_\nu\rangle(S_S^{-1})_{\nu\nu'}\langle\chi^S_{\nu'}|$. This operator is Hermitian because $S_S^{-1}$ is. It reproduces each small function, $P_S\chi^S_\rho=\sum_{\nu\nu'}\chi^S_\nu(S_S^{-1})_{\nu\nu'}(S_S)_{\nu'\rho}=\chi^S_\rho$. Its output always lies in $\mathcal S$, so applying it twice is the same as applying it once, $P_S^2=P_S$. It is the orthogonal projector on $\mathcal S$.

The Dirac operator contains no second derivative. In its matrix the kinetic energy is assembled from two first-order steps, large to small and small to large, and whatever part of $\boldsymbol\sigma\cdot\mathbf p\,\psi^L$ the small basis cannot represent is lost between the steps.

The complement obeys $(1-P_S)^2=1-2P_S+P_S^2=1-P_S$ and is Hermitian, so $1-P_S=(1-P_S)^\dagger(1-P_S)$. Subtracting (16) from (4),

$$\tilde\Delta_{\mu\mu'}=(\tilde T-\tilde T_{\rm eff})_{\mu\mu'}=\tfrac12\langle g_\mu|1-P_S|g_{\mu'}\rangle=\tfrac12\langle\rho_\mu|\rho_{\mu'}\rangle,\qquad\rho_\mu=(1-P_S)g_\mu. \tag{17}$$

The deficit is half the Gram matrix of the residuals. For any $\psi=\sum_\mu\chi^L_\mu x_\mu$,

$$x^\dagger\tilde\Delta x=\tfrac12\left\|(1-P_S)\,\boldsymbol\sigma\cdot\mathbf p\,\psi\right\|^2\ge0, \tag{18}$$

and in the same way $x^\dagger\tilde T_{\rm eff}x=\frac12\|P_S\,\boldsymbol\sigma\cdot\mathbf p\,\psi\|^2\ge0$. Therefore $0\le T_{\rm eff}\le T$. The inequality is one between quadratic forms; an individual off-diagonal element of $\tilde\Delta$ can have either sign.

The sign of the error can also be read from a variational form. For $g=\boldsymbol\sigma\cdot\mathbf p\,\psi$ and $\phi\in\mathcal S$, use $\langle\phi|g\rangle=\langle\phi|P_Sg\rangle$ and complete the square:

$$\mathrm{Re}\langle\phi|g\rangle-\tfrac12\|\phi\|^2=\tfrac12\|P_Sg\|^2-\tfrac12\|\phi-P_Sg\|^2.$$

So $\langle T_{\rm eff}\rangle$ is the maximum of the left side over the small space. In the non-relativistic limit the energy is a minimum over the large component of a maximum over the small component, and a maximum over a restricted space comes out too low.

The program tests (17) by a separate road. It tabulates the $g_\mu$ on a radial grid with a numerical derivative, removes the least-squares fit by the small functions, forms half the Gram matrix of what is left, and asserts agreement with $\tilde T-\frac12\Pi^\dagger S_S^{-1}\Pi$ built from analytic integrals of the second-order operator.

At fixed basis, the electronic roots of the Dirac matrix tend for $c\to\infty$ to the eigenvalues of $T_{\rm eff}+V_L$, where $T_{\rm eff}$ contains the projector on the small space and never exceeds the Schrödinger kinetic matrix $T$. It remains to find when the two kinetic matrices agree, and what happens to the levels when they do not.
